**Viscosity solution and circular edge overgrowth**

For isotropic growth of thickness \(h=gN\) from a patch \(|x|\le a\), where \(g\) is the growth per cycle and \(N\) the number of cycles, the film edge is a quarter circle of radius \(h\). The program asserts that the closed formula for the level-set function \(\phi\) agrees with a direct minimum over a disc, and that the film area agrees with a count of points within distance \(h\) of the patch. It also asserts that the square-edged competitor satisfies the equation away from kinks but violates the supersolution condition at its corner. Markers moved along face normals leave an opening near \(\sqrt2\,h\), while a slightly rounded pad corner restores the arc. The upwind scheme passes a monotonicity test on random data, and its errors fall on four successively finer meshes. On the finest mesh, the corner-area coefficient \(\kappa\) (half the film area less \(ah\), divided by \(h^2\)) is 0.770, against \(\pi/4=0.785\). A consistent but non-monotone scheme keeps the square edge on all four meshes, where its arithmetic happens to be free of rounding error, but it strongly amplifies small noise.

## Check in Python

```python
"""Edge overgrowth in area-selective deposition: test of the viscosity solution.

Result under test: isotropic growth (g per cycle, N cycles, h = g*N) from a
patch |x| <= a on an inert plane z = 0 gives a flat top with quarter-circle
edges of radius h. The level-set function phi (negative in the film) obeys
d(phi)/dN + g*|grad phi| = 0, with phi0 = max(|x|-a, z). Its viscosity solution
is the minimum of phi0 over a disc of radius h. The competitor phi0 - h solves
the equation almost everywhere but has square edges.
All lengths are in nm. kappa = (corner area at one edge) / h^2;
for the mesh runs it is computed as (half the film area - a*h) / h^2.
"""
import numpy as np
from scipy.integrate import trapezoid
from scipy.spatial import cKDTree

half_width = 40.0
growth_per_cycle = 0.1
cycles = 200
thickness = growth_per_cycle * cycles
rng = np.random.default_rng(4)


def initial(x, z):
    return np.maximum(np.abs(x) - half_width, z)


def square_solution(x, z, h):
    return initial(x, z) - h


def viscosity_solution(x, z, h):
    xi = np.abs(x) - half_width
    d = xi - z
    fan = 0.5 * (xi + z - np.sqrt(np.maximum(2 * h * h - d * d, 0)))
    phi = np.where(np.abs(d) < h, fan, np.maximum(xi, z) - h)
    return np.maximum(phi, -half_width)


# --- Disc minimum by direct search, in one dilation and in two ---
angles = np.linspace(0, 2 * np.pi, 20001)
radii = np.array([0.0, 0.5, 0.9, 1.0])[:, None]


def disc_minimum(function, x, z, h):
    return np.min(function(x + h * radii * np.cos(angles),
                           z + h * radii * np.sin(angles)))


search_error = 0.0
two_stage_error = 0.0
for x, z in zip(rng.uniform(0, 65, 100), rng.uniform(0, 30, 100)):
    formula = float(viscosity_solution(x, z, thickness))
    one = disc_minimum(initial, x, z, thickness) - formula
    two = disc_minimum(lambda u, v: viscosity_solution(u, v, 8.0),
                       x, z, thickness - 8.0) - formula
    search_error = max(search_error, abs(one))
    two_stage_error = max(two_stage_error, abs(two))
# The angular sampling can miss the minimum by at most h * (half spacing).
sampling_bound = thickness * np.pi / 20000 + 1e-9
assert search_error < sampling_bound
assert two_stage_error < sampling_bound


# --- Both candidates satisfy the differential equation away from kinks ---
def equation_residual(function, x, z, h, e=1e-4):
    fx = (function(x + e, z, h) - function(x - e, z, h)) / (2 * e)
    fz = (function(x, z + e, h) - function(x, z - e, h)) / (2 * e)
    fh = (function(x, z, h + e) - function(x, z, h - e)) / (2 * e)
    return fh + np.hypot(fx, fz)


xs, zs = rng.uniform(1, 65, 4000), rng.uniform(0, 30, 4000)
smooth = np.abs(np.abs(xs) - half_width - zs) > 0.01
residual_visc = np.max(np.abs(
    equation_residual(viscosity_solution, xs, zs, thickness)))
residual_square = np.max(np.abs(
    equation_residual(square_solution, xs[smooth], zs[smooth], thickness)))
assert residual_visc < 2e-5 and residual_square < 1e-8

# --- A plane touches the square's kink from below and breaks the condition ---
slope = np.array([0.5, 0.5])
dx, dz, dh = rng.uniform(-1, 1, (3, 5000))
corner_x, corner_z = half_width + thickness, thickness
touching_gap = (square_solution(corner_x + dx, corner_z + dz, thickness + dh)
                - (slope[0] * dx + slope[1] * dz - dh))
assert touching_gap.min() > -1e-12
assert abs(square_solution(corner_x, corner_z, thickness)) < 1e-12
kink_residual = growth_per_cycle * (np.linalg.norm(slope) - 1)
assert kink_residual < 0

# --- Film area by counting points within distance h of the patch ---
cell = 0.1
gx, gz = np.meshgrid(np.arange(0.5 * cell, 65, cell),
                     np.arange(0.5 * cell, 25, cell), indexing="ij")
patch_x = np.linspace(0, half_width, 2001)
tree = cKDTree(np.column_stack([patch_x, np.zeros_like(patch_x)]))
distance, _ = tree.query(np.column_stack([gx.ravel(), gz.ravel()]))
area_counted = 2 * cell**2 * np.count_nonzero(distance <= thickness)
area_circle = 2 * half_width * thickness + np.pi * thickness**2 / 2
area_square = 2 * (half_width + thickness) * thickness
area_gap = 2 * half_width * thickness
assert abs(area_counted / area_circle - 1) < 2e-3


# --- Markers moved along the normals of a polygonal contour ---
def move_markers(contour, h):
    edge = np.diff(contour, axis=0)
    normal = np.column_stack([-edge[:, 1], edge[:, 0]])
    normal /= np.linalg.norm(normal, axis=1)[:, None]
    return 0.5 * (contour[1:] + contour[:-1]) + h * normal


marker_gaps = []
for count in (100, 10000):
    top = np.column_stack([np.linspace(half_width, 0, count + 1),
                           np.zeros(count + 1)])
    side = np.column_stack([np.full(count, half_width),
                            np.linspace(-20, 0, count + 1)[:-1]])
    # Contour runs up the side and then inward; outward is to its right.
    moved = move_markers(np.vstack([side, top]), -thickness)
    marker_gaps.append(np.linalg.norm(np.diff(moved, axis=0), axis=1).max())
assert abs(marker_gaps[-1] - np.sqrt(2) * thickness) < 0.01
assert marker_gaps[0] > np.sqrt(2) * thickness

corner_radius = 0.01
theta = np.linspace(0, np.pi / 2, 1001)
rounded = np.column_stack([
    half_width - corner_radius + corner_radius * np.cos(theta),
    -corner_radius + corner_radius * np.sin(theta)])
fan_points = move_markers(rounded, -thickness)
polygon = np.vstack([[half_width, 0.0], fan_points])
px, pz = polygon.T
rounded_area = 0.5 * abs(np.sum(px * np.roll(pz, -1) - pz * np.roll(px, -1)))
kappa_rounded = rounded_area / thickness**2
assert abs(kappa_rounded - np.pi / 4) < 3e-3
rounded_spacing = np.linalg.norm(np.diff(fan_points, axis=0), axis=1).max()
assert rounded_spacing < 0.05


# --- Two consistent schemes; ratio = g * (cycles per step) / mesh size ---
def upwind_step(phi, ratio):
    p = np.pad(phi, 1, mode="edge")
    sx = np.maximum(phi - np.minimum(p[:-2, 1:-1], p[2:, 1:-1]), 0)
    sz = np.maximum(phi - np.minimum(p[1:-1, :-2], p[1:-1, 2:]), 0)
    return phi - ratio * np.sqrt(sx * sx + sz * sz)


def biased_step(phi, ratio):
    ghost = 2 * phi[:, -1:] - phi[:, -2:-1]
    sx = np.diff(phi, axis=0, prepend=phi[:1])
    sz = np.diff(phi, axis=1, append=ghost)
    return phi - ratio * np.sqrt(sx * sx + sz * sz)


# Monotonicity: raising the data must never lower the result.
for _ in range(100):
    low = rng.normal(size=(40, 40))
    high = low + rng.random((40, 40)) * (rng.random((40, 40)) < 0.3)
    change = upwind_step(high, 0.70) - upwind_step(low, 0.70)
    assert change.min() > -1e-12
ramp = np.add.outer(np.arange(21.0), np.arange(21.0))
bumped = ramp.copy()
bumped[10, 10] += 1e-3
too_large = (upwind_step(bumped, 0.9) - upwind_step(ramp, 0.9)).min()
biased_drop = (biased_step(bumped, 0.5) - biased_step(ramp, 0.5)).min()
assert too_large < -1e-5 and biased_drop < -1e-5


def simulate(step, mesh, noise=0.0):
    x = np.arange(int(round(65 / mesh)) + 1) * mesh
    z = -20 + np.arange(int(round(50 / mesh)) + 1) * mesh
    xx, zz = np.meshgrid(x, z, indexing="ij")
    phi = initial(xx, zz)
    if noise:
        phi = phi + noise * rng.uniform(-1, 1, phi.shape)
    for _ in range(int(round(thickness / (0.5 * mesh)))):
        phi = step(phi, 0.5)
    return x, z, xx, zz, phi


def measure(x, z, phi, mesh):
    ia, i0 = int(round(half_width / mesh)), int(round(20 / mesh))
    k = np.arange(min(len(x) - ia, len(z) - i0))
    diagonal = np.interp(0, phi[ia + k, i0 + k], k * mesh * np.sqrt(2))
    inside = np.clip(0.5 - phi[:, i0:] / mesh, 0, 1)
    half_area = trapezoid(trapezoid(inside, dx=mesh, axis=1), dx=mesh)
    kappa = (half_area - half_width * thickness) / thickness**2
    return diagonal, kappa


meshes = [1.0, 0.5, 0.25, 0.125]
rows = []
for mesh in meshes:
    x, z, xx, zz, phi = simulate(upwind_step, mesh)
    exact = viscosity_solution(xx, zz, thickness)
    band = (np.abs(exact) < 5) & (zz >= 0)
    sup_error = np.max(np.abs(phi - exact)[band])
    diagonal, kappa = measure(x, z, phi, mesh)
    _, _, _, _, biased = simulate(biased_step, mesh)
    assert np.max(np.abs(biased - square_solution(xx, zz, thickness))) == 0
    b_diagonal, b_kappa = measure(x, z, biased, mesh)
    rows.append((mesh, diagonal, kappa, sup_error, b_diagonal, b_kappa))
table = np.array(rows)
radius_error = np.abs(table[:, 1] - thickness)
assert np.all(radius_error[1:] < 0.75 * radius_error[:-1])
assert np.all(table[1:, 3] < 0.75 * table[:-1, 3])
assert abs(table[-1, 2] / (np.pi / 4) - 1) < 0.05
assert np.all(np.abs(table[:, 4] - np.sqrt(2) * thickness) < 1e-9)
assert abs(table[-1, 5] - 1) < 1e-3

offsets = np.array([5.0, 10.0, 15.0])
circle_heights = np.sqrt(thickness**2 - offsets**2)
grid_heights = np.array([
    np.interp(0, phi[int(round((half_width + s) / meshes[-1]))], z)
    for s in offsets])
assert np.max(np.abs(grid_heights - circle_heights)) < 0.6

noise_size = 1e-9
_, _, nx, nz, noisy = simulate(biased_step, 1.0, noise_size)
noise_growth = np.max(np.abs(
    noisy - square_solution(nx, nz, thickness))) / noise_size
assert noise_growth > 1e3

print(f"Patch half-width a = {half_width:.1f} nm")
print(f"Growth per cycle g = {growth_per_cycle:.2f} nm; cycles N = {cycles}")
print(f"Film thickness and edge radius h = {thickness:.2f} nm")
print(f"Film base width 2(a+h) = {2*(half_width+thickness):.1f} nm")
print(f"Area, circular edges = {area_circle:.2f} nm^2")
print(f"Area, distance count = {area_counted:.2f} nm^2")
print(f"Area, square edges = {area_square:.2f} nm^2")
print(f"Area, empty corners = {area_gap:.2f} nm^2")
print(f"Square area excess = {100*(area_square/area_circle-1):.2f} %")
print(f"Empty-corner deficit = {100*(1-area_gap/area_circle):.2f} %")
print(f"kappa of quarter circle = {np.pi/4:.5f}")
print(f"kappa from rounded pad, radius {corner_radius} nm = {kappa_rounded:.5f}")
print(f"Largest marker spacing on rounded corner = {rounded_spacing:.4f} nm")
print(f"Marker gap, 100 per face = {marker_gaps[0]:.4f} nm")
print(f"Marker gap, 10000 per face = {marker_gaps[1]:.4f} nm")
print(f"Disc search minus formula, largest = {search_error:.2e} nm")
print(f"Two-stage dilation, largest error = {two_stage_error:.2e} nm")
print(f"Sampling bound for both = {sampling_bound:.2e} nm")
print(f"Kink residual of square = {kink_residual:.5f} nm per cycle")
print(f"Monotonicity loss at ratio 0.9 = {too_large:.2e} (bump 1e-3)")
print(f"Monotonicity loss, biased scheme = {biased_drop:.2e} (bump 1e-3)")
print("Upwind: mesh nm | diagonal thickness nm | kappa | max phi error nm")
for row in table:
    print(f"  {row[0]:.3f} | {row[1]:.4f} | {row[2]:.5f} | {row[3]:.4f}")
print("Biased: mesh nm | diagonal thickness nm | kappa")
for row in table:
    print(f"  {row[0]:.3f} | {row[4]:.4f} | {row[5]:.5f}")
print("Distance past edge nm | circle height nm | upwind height nm")
for s, c, n in zip(offsets, circle_heights, grid_heights):
    print(f"  {s:.1f} | {c:.4f} | {n:.4f}")
print(f"Biased scheme, noise {noise_size:.0e} nm, mesh 1 nm:"
      f" growth factor = {noise_growth:.2e}")
print("OK")
```

It prints:

```
Patch half-width a = 40.0 nm
Growth per cycle g = 0.10 nm; cycles N = 200
Film thickness and edge radius h = 20.00 nm
Film base width 2(a+h) = 120.0 nm
Area, circular edges = 2228.32 nm^2
Area, distance count = 2228.38 nm^2
Area, square edges = 2400.00 nm^2
Area, empty corners = 1600.00 nm^2
Square area excess = 7.70 %
Empty-corner deficit = 28.20 %
kappa of quarter circle = 0.78540
kappa from rounded pad, radius 0.01 nm = 0.78490
Largest marker spacing on rounded corner = 0.0314 nm
Marker gap, 100 per face = 28.4965 nm
Marker gap, 10000 per face = 28.2864 nm
Disc search minus formula, largest = 2.13e-03 nm
Two-stage dilation, largest error = 2.93e-07 nm
Sampling bound for both = 3.14e-03 nm
Kink residual of square = -0.02929 nm per cycle
Monotonicity loss at ratio 0.9 = -2.73e-04 (bump 1e-3)
Monotonicity loss, biased scheme = -3.54e-04 (bump 1e-3)
Upwind: mesh nm | diagonal thickness nm | kappa | max phi error nm
  1.000 | 18.6747 | 0.70449 | 0.9371
  0.500 | 19.2209 | 0.73799 | 0.5509
  0.250 | 19.5507 | 0.75799 | 0.3177
  0.125 | 19.7451 | 0.76975 | 0.1803
Biased: mesh nm | diagonal thickness nm | kappa
  1.000 | 28.2843 | 1.00063
  0.500 | 28.2843 | 1.00016
  0.250 | 28.2843 | 1.00004
  0.125 | 28.2843 | 1.00001
Distance past edge nm | circle height nm | upwind height nm
  5.0 | 19.3649 | 19.1740
  10.0 | 17.3205 | 17.0423
  15.0 | 13.2288 | 12.8420
Biased scheme, noise 1e-09 nm, mesh 1 nm: growth factor = 1.27e+11
OK
```
